\section*{Dopant-count fluctuations and the conductance spread of a small tunnelling contact}

\section*{Problem}

A small metal contact to an n-type semiconductor conducts by tunnelling through its depletion layer. Near zero bias its conductance is
\begin{equation}
G=G_0\,e^{-\phi/E_{00}},\qquad
E_{00}=\frac{q\hbar}{2}\sqrt{\frac{N}{m\varepsilon}} ,
\label{model}
\end{equation}
where $\phi$ is the barrier measured as an energy, $N$ the donor density, $m$ the tunnelling mass and $\varepsilon$ the permittivity. The depletion volume holds 25 donors on average, $\phi=0.6$ eV, and $E_{00}=0.12$ eV at the mean density. Nominally identical contacts differ in their number of donors. Estimate the standard deviation of $\ln G$ by linear propagation, and decide how far the estimate can be trusted.

Take $G_0$, $\phi$ and the volume as the same for all contacts, and the donors as ionised, independently placed and smeared into a uniform charge. The logarithm is natural.

\section*{Hints}

\begin{enumerate}
\item Obtain the exponent in (\ref{model}) from the barrier shape, to see what it assumes about the electron's energy.
\item How does $E_{00}$ depend on the donor count $n$ at fixed volume? Differentiate $\ln G$ with respect to $\ln n$.
\item Each lattice site in the volume is a donor with a small probability. What are the mean and variance of the count?
\item To judge the linear step, keep the next terms in the relative count deviation.
\end{enumerate}

\section*{Solution}

\subsection*{The exponent}

Let $x$ be the distance from the metal and $V(x)$ the electron's potential energy above the bulk band edge. Ionised donors give $V''=q^2N/\varepsilon$. At the depletion edge $W$ both $V$ and $V'$ vanish, so
\begin{equation}
V=\frac{q^2N}{2\varepsilon}(W-x)^2=\phi\left(1-\frac{x}{W}\right)^2,
\qquad W^2=\frac{2\varepsilon\phi}{q^2N},
\end{equation}
where $V(0)=\phi$ fixed $W$. For an electron at the bulk band edge the WKB transmission is $e^{-B}$ with
\begin{align}
B&=\frac{2}{\hbar}\int_0^W\!\sqrt{2mV}\,dx
=\frac{2\sqrt{2m\phi}}{\hbar}\int_0^W\!\left(1-\frac{x}{W}\right)dx
=\frac{\sqrt{2m\phi}\,W}{\hbar}\nonumber\\
&=\frac{2\phi}{q\hbar}\sqrt{\frac{m\varepsilon}{N}}=\frac{\phi}{E_{00}} .
\label{B}
\end{align}
Here $B=0.6/0.12=5$. The model places the Fermi level at the band edge; Variation 2 removes that assumption.

\subsection*{Sensitivity and count spread}

At fixed volume $N\propto n$, so $B\propto n^{-1/2}$ and
\begin{equation}
S\equiv\frac{d\ln G}{d\ln n}=-\frac{dB}{d\ln n}=\frac{B}{2}=\frac{\phi}{2E_{00}}=2.5 .
\end{equation}
More donors make the barrier thinner, hence the positive sign.

If $M$ sites are each occupied with probability $p$, then $\bar n=Mp$ and $\mathrm{Var}\,n=Mp(1-p)$. For $p\ll1$ this is the Poisson result $\mathrm{Var}\,n=\bar n$, and the relative spread is $1/\sqrt{\bar n}=0.2$. Linear propagation gives
\begin{equation}
\boxed{\;\sigma_{\ln G}=\frac{\phi}{2E_{00}\sqrt{\bar n}}=2.5\times0.2=0.50\;}
\label{result}
\end{equation}
This is $0.50/\ln10=0.217$ decades. In this linear estimate, one standard deviation multiplies or divides the conductance by $e^{0.50}=1.65$.

\subsection*{Is the linear step good enough?}

Write $\delta=(n-\bar n)/\bar n$. Then
\begin{equation}
\ln\frac{G(n)}{G(\bar n)}=-B\left[(1+\delta)^{-1/2}-1\right]
=B\left(\frac{\delta}{2}-\frac{3\delta^2}{8}+\frac{5\delta^3}{16}-\dots\right).
\end{equation}
The Poisson moments are $\langle\delta^2\rangle=1/\bar n$, $\langle\delta^3\rangle=1/\bar n^2$ and $\langle\delta^4\rangle=3/\bar n^2+1/\bar n^3$. Through order $1/\bar n^2$ the variance is
\begin{align}
\frac{\sigma^2}{B^2}
&=\frac14\langle\delta^2\rangle-\frac38\langle\delta^3\rangle
+\frac{9}{64}\left(\langle\delta^4\rangle-\langle\delta^2\rangle^2\right)
+\frac{5}{16}\langle\delta^4\rangle\nonumber\\
&=\frac{1}{4\bar n}+\frac{1}{\bar n^2}\left(-\frac38+\frac{9}{32}+\frac{15}{16}\right)
=\frac{1}{4\bar n}\left(1+\frac{27}{8\bar n}\right).
\end{align}
For $\bar n=25$ the bracket is 1.135 and $\sigma=0.533$. Summing over the Poisson distribution without expanding gives 0.539, about 8\% above the linear value. The mean of $\ln G$ also shifts, by $-3B/(8\bar n)=-0.075$ at leading order and by $-0.080$ in the full sum.

The full sum needs one condition. A contact with $n=0$ has $\ln G=-\infty$ in this model, so the average is taken over contacts with $G>0$. The excluded probability is $e^{-25}=1.4\times10^{-11}$.

\subsection*{Beside a real contact}

The parameters lie in the regime of a silicide on very heavily doped n-type 4H-SiC. With rough values $\varepsilon=10\,\varepsilon_0$ and $m=0.33\,m_e$, equation (\ref{model}) gives $N=4m\varepsilon E_{00}^2/(q\hbar)^2=1.38\times10^{20}$ cm$^{-3}$, a demanding density to activate fully. The depletion width is 2.19 nm, and 25 donors occupy 181 nm$^3$, so the contact area is $181/2.19=82.7$ nm$^2$, a square of side 9.1 nm. This is far smaller than a usual SiC device contact. At the same doping and barrier $\bar n$ grows with area, and for a contact of 1 $\mu$m$^2$ the linear estimate with uniform charge is $\sigma\approx0.50\sqrt{82.7/10^6}\approx0.005$ from counting alone. Real interfaces also break the assumption of one common barrier. Since $\partial\ln G/\partial\phi=-1/E_{00}$, a contact-to-contact barrier spread of 0.06 eV alone gives $0.06/0.12=0.50$; if it is independent of the count, the linear estimate of the total becomes $0.50\sqrt2\approx0.71$. The mass matters too: in this single-mass model, at the same density and count, $0.50\,m_e$ would give $0.50\sqrt{0.50/0.33}=0.615$. This is not a prediction for another crystal direction of 4H-SiC, where valleys with different masses along the current can conduct in parallel.

The mean donor spacing, $N^{-1/3}=1.94$ nm, is close to the depletion width, so a smeared charge is a coarse description. One way to size lateral graininess is to divide the contact into $k$ independent parallel patches, each with mean count $\bar n/k$. To first order $\delta\ln G=(S/k)\sum_i\delta_i$ with $\mathrm{Var}\,\delta_i=k/\bar n$, so the variance is $(S^2/k^2)\,k\,(k/\bar n)=S^2/\bar n$, as before. The full Poisson sum for four patches gives 0.474, against 0.539 for the undivided contact. The invariance therefore holds at linear order but not at these small counts.

\section*{Variation 1: donors at random depths}

\emph{The donors are independent in depth as well as in number. What is the linear estimate now?}

Add a sheet of $\nu$ extra donors per unit area at depth $s$. The barrier height is fixed, so $\delta V(0)=0$. Because $V$ and $V'$ vanish at $W$, moving the depletion edge changes $V(W)$ only at second order, so $\delta V(W)=0$ too. The solution of $\delta V''=(q^2\nu/\varepsilon)\,\delta(x-s)$ is
\begin{equation}
\delta V=-\frac{q^2\nu}{\varepsilon}\times
\begin{cases}x(1-s/W), & x<s,\\ s(1-x/W), & x>s,\end{cases}
\end{equation}
whose slope jumps by $q^2\nu/\varepsilon$ at $s$, as required. To first order $\delta B=(\sqrt{2m}/\hbar)\int\delta V/\sqrt V\,dx$. With $u=s/W$, $y=x/W$ and $\sqrt V=\sqrt\phi\,(1-y)$,
\begin{align}
\delta B&=-\frac{\sqrt{2m}}{\hbar\sqrt\phi}\,\frac{q^2\nu W^2}{\varepsilon}\,w(u),\\
w(u)&=(1-u)\int_0^u\frac{y\,dy}{1-y}+u\int_u^1dy\nonumber\\
&=(1-u)\left[-u-\ln(1-u)\right]+u(1-u)=-(1-u)\ln(1-u).
\end{align}
Now $q^2W^2/\varepsilon=2\phi/N$ and $\sqrt{2m\phi}/\hbar=B/W$, so $\delta\ln G=-\delta B=2B\,w(u)\,\nu/(NW)$. Since $\nu/(NW)$ is the number of added donors divided by $\bar n$, one extra donor contributes $2Bw(u)/\bar n$.

The count in a slice $du$ has variance $\bar n\,du$, and slices are independent. Putting $v=1-u$,
\begin{equation}
\sigma^2=\frac{4B^2}{\bar n}\int_0^1v^2\ln^2v\,dv
=\frac{4B^2}{\bar n}\,\frac{2}{27}
=\frac{B^2}{4\bar n}\,\frac{32}{27}.
\end{equation}
The estimate rises by a factor $\sqrt{32/27}=1.089$, to 0.544. Changing the density in each of forty layers by $\pm1\%$ and recomputing the barrier also gives 0.544. A uniform change recovers the earlier sensitivity, since $\int_0^1w\,du=1/4$ and $2B/4=B/2$.

The weight vanishes at both ends, where the potential is held, and peaks at $1-u=1/e$, or $u\approx0.63$. A donor there counts most.

\section*{Variation 2: a degenerate semiconductor}

\emph{The bulk Fermi level lies $\xi$ above the band edge. How does $\sigma$ change if the bulk fixes $\xi$ while the depletion charge fluctuates?}

Measure energy from the Fermi level and let $D=\phi+\xi$. The barrier is $V=D(1-x/W)^2-\xi$, with $W^2=2\varepsilon D/(q^2N)$. This keeps the full donor charge out to $W$ and neglects the electrons that remain where the band edge lies below the Fermi level, so the values below are approximate. At zero temperature, keeping those electrons replaces $\xi$ by $3\xi/5$ in the exponent at the Fermi level. For the inputs used below this raises the exponent by about 7\% (4.22 instead of 3.93), and the estimates of $\sigma$ up to 300 K are low by a similar fraction. Substituting $t=\sqrt D\,(1-x/W)$, the exponent at the Fermi level is
\begin{align}
B_\xi&=\frac{2\sqrt{2m}}{\hbar}\frac{W}{\sqrt D}\int_{\sqrt\xi}^{\sqrt D}\!\sqrt{t^2-\xi}\,dt
=\frac{2}{E_{00}}\int_{\sqrt\xi}^{\sqrt D}\!\sqrt{t^2-\xi}\,dt\nonumber\\
&=\frac{1}{E_{00}}\left[\sqrt{\phi D}-\xi\ln\frac{\sqrt D+\sqrt\phi}{\sqrt\xi}\right].
\end{align}
The last step uses the antiderivative $\frac12[t\sqrt{t^2-\xi}-\xi\ln(t+\sqrt{t^2-\xi})]$. As $\xi\to0$, $B_\xi\to\phi/E_{00}$.

For three valleys with density-of-states mass $m_d=0.39\,m_e$ (rough) and full activation, the zero-temperature Fermi energy is $\xi=(\hbar^2/2m_d)(3\pi^2N/3)^{2/3}=0.12$ eV. This value is kept at every temperature below, although the true $\xi$ falls somewhat on heating. Then $B_\xi=(0.657-0.185)/0.12=3.93$. At fixed $\xi$, $B_\xi\propto N^{-1/2}$ still holds. Keep the mean count in the depletion volume at 25; since the layer is now wider by $\sqrt{D/\phi}=1.10$, this means a contact area smaller by the same factor. Then $\sigma=(3.93/2)\times0.2=0.393$.

Electrons at other energies also carry current. Let $E$ be the energy of motion normal to the contact and $E_t$ that of transverse motion, whose density of states is constant. A small bias $v$ gives a net supply proportional to $\int_0^\infty[f(E+E_t-qv)-f(E+E_t)]\,dE_t\simeq qv\,f(E)$, where $f$ is the Fermi function. Hence $G\propto\int e^{-B(E)}f(E)\,dE$. At each fixed energy $B(E)\propto N^{-1/2}$, so
\begin{equation}
S=\frac12\,\frac{\int B(E)\,e^{-B(E)}f(E)\,dE}{\int e^{-B(E)}f(E)\,dE}.
\end{equation}
The sensitivity is half the mean exponent of the electrons that carry the current. At 300 K, where $E_{00}/k_BT=4.64$, the integral gives $\sigma=0.418$. This exceeds 0.393 because electrons below the Fermi level face larger exponents. At 600 K more current flows above the Fermi level, where $B$ is smaller, and $\sigma$ falls to 0.335 in WKB; an exact transmission through the same barrier into a flat-band metal with the same mass gives about 0.355. If all the current passed over the barrier, $B$ would be zero and this model, which has no image force, would give no spread. In a real contact the image-force lowering, considered next, still makes the barrier top depend on donor density, so over-barrier current would also vary with the count.

The image force, $-q^2/(16\pi\varepsilon x)$, lowers the barrier top by 0.29 eV, yet $\sigma$ at 300 K only moves to 0.41. Two effects oppose each other: the exponent is smaller, but the lowering itself grows with donor density, because at fixed $x/W$ the image term scales as $1/W\propto\sqrt N$. WKB is less secure for so low and thin a barrier, so this value is rough. If 0.6 eV already denotes the lowered barrier, the calculation must start from a higher bare barrier whose lowered top lies at 0.6 eV, and the value 0.41 does not apply.

The peak field is 6 MV/cm, but the band bending, 0.72 eV, is well below the gap of about 3.2 eV, so near zero bias an electron cannot gain enough energy from it to create a pair.

For these inputs the boxed 0.50 is thus a property of the simple exponential model. With $\xi$ fixed and 0.6 eV the barrier before image lowering, degeneracy lowers the exponent at the Fermi level. In the energy integral, however, the fall below 0.50 at 300 K comes from averaging over electron energies and not from degeneracy: the same integral with $\xi=0$ gives 0.407, slightly below the 0.418 found for $\xi=0.12$ eV. If $\xi$ followed the local donor density as $N^{2/3}$, the integral at 300 K would give about 0.55, above the boxed value. Random depth raises it. Since the two effects were computed separately, their shifts should not simply be added. The numerical output lists the main values.

\section*{Calculated quantities}
\begin{verbatim}
Mean donor count: 25
Barrier: 0.6 eV
E00: 0.12 eV
Relative permittivity (rough): 10
Normal tunnelling mass (rough): 0.33 m_e
Density-of-states mass (rough): 0.39 m_e
Number of valleys: 3
Donor density: 1.38e+20 cm^-3
Depletion width, simple model: 2.19 nm
Depletion volume: 181 nm^3
Contact area: 82.7 nm^2
Side of square contact: 9.09 nm
Mean donor spacing: 1.94 nm
WKB exponent by integration: 5
Sensitivity d ln G/d ln N, formula: 2.5
Sensitivity by finite difference: 2.5
Relative count spread, Poisson: 0.2
Relative count spread, lattice sites: 0.1997
Linear sigma(ln G): 0.5
Linear sigma(log10 G): 0.217 decades
One-sigma conductance factor: 1.65
Nonlinear Poisson sigma(ln G): 0.5386
Second-order sigma(ln G): 0.5327
Nonlinear mean shift of ln G: -0.0795
Second-order mean shift of ln G: -0.075
Variance coefficient at count 1600: 3.383
Probability of zero donors: 1.39e-11
Depth factor, formula: 1.089
Sigma with random depths, layers: 0.5442
Most sensitive depth x/W: 0.64
Sigma with four parallel patches: 0.474
Fermi level above band edge: 0.12 eV
Degenerate WKB exponent: 3.93
Sigma, degenerate exponent only: 0.393
kT at 300 K: 0.02585 eV
E00/kT at 300 K: 4.64
Sigma, full integral at 300 K: 0.418
Sigma, full integral at 600 K: 0.335
Image-force lowering of barrier top: 0.29 eV
Sigma, full integral with image, 300 K: 0.41
Other normal mass tried: 0.5 m_e
Sigma with that mass, same density: 0.615
Barrier spread that alone gives linear sigma: 0.06 eV
Peak field, degenerate bulk: 6 MV/cm
Band bending, degenerate bulk: 0.72 eV
Band gap (rough): 3.2 eV
\end{verbatim}
